# Transition-State Energy of an Electronic Excitation and the Order of Its Error: a numerical check

```python
"""Transition state for an excitation i -> a in Kohn-Sham theory.

Result under test: with occupations n_i = 1-x, n_a = x and gap
g(x) = eps_a(x) - eps_i(x), the self-consistent energies obey
    E(1) - E(0) = g(1/2) + R,   R = integral of K(x) g''(x) over [0,1],
    K = x^2/2 below x = 1/2 and (1-x)^2/2 above it,
and for a centred transfer q the error is q^3 g''(1/2)/24 + O(q^5).
Energies come from total-energy SCF runs, gaps from eigenvalues.
The printed g'(1/2) and g''(1/2), and the leading term g''(1/2)/24, are
central-difference estimates with step 0.05 in x, not exact derivatives.
Atoms: Li 2s(up)->2p(up) and Be 1s(down)->2p(up), LSDA (Slater + VWN).
Internal units are hartree and bohr; printed energies are in eV.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto
from pyscf.dft import libxc

EV = physical_constants["Hartree energy in eV"][0]
XC = "lda,vwn"
N_RADIAL, N_THETA = 110, 24
N_S, N_P, N_D = 16, 8, 4
N_NODES = 16


class AxialAtom:
    """Atom with m = 0 orbitals only; parity 0 = s,d and parity 1 = p."""

    def __init__(self, symbol, spin):
        basis = [[0, [0.02 * 2.2**k, 1.0]] for k in range(N_S)]
        basis += [[1, [0.02 * 2.3**k, 1.0]] for k in range(N_P)]
        basis += [[2, [0.05 * 2.5**k, 1.0]] for k in range(N_D)]
        mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: basis},
                    spin=spin, verbose=0)
        keep, parity = [], []
        for index, label in enumerate(mol.ao_labels(fmt=None)):
            shell, component = label[2][-1], label[3]
            if (shell == "s" or (shell == "p" and component == "z")
                    or (shell == "d" and component == "z^2")):
                keep.append(index)
                parity.append(1 if shell == "p" else 0)
        assert len(keep) == N_S + N_P + N_D
        self.n = len(keep)
        parity = np.array(parity)
        self.blocks = [np.where(parity == p)[0] for p in (0, 1)]
        sub = np.ix_(keep, keep)
        self.S = mol.intor("int1e_ovlp")[sub]
        self.h = (mol.intor("int1e_kin") + mol.intor("int1e_nuc"))[sub]
        full = mol.intor("int2e", aosym="s1")
        self.eri = full[np.ix_(keep, keep, keep, keep)].copy()
        del full
        self.eri_matrix = self.eri.reshape(self.n**2, self.n**2)
        # axial quadrature: mapped Gauss radial grid times Gauss in cos(theta)
        x, wx = np.polynomial.legendre.leggauss(N_RADIAL)
        r = 1.5 * (1 + x) / (1 - x)
        wr = wx * 3.0 / (1 - x)**2 * r**2
        c, wc = np.polynomial.legendre.leggauss(N_THETA)
        rr, cc = np.meshgrid(r, c, indexing="ij")
        points = np.stack([rr * np.sqrt(1 - cc**2), 0 * rr, rr * cc], -1)
        self.w = 2 * np.pi * np.outer(wr, wc).ravel()
        values = mol.eval_gto("GTOval_sph", points.reshape(-1, 3))
        self.ao = np.ascontiguousarray(values[:, keep])
        overlap = self.ao.T @ (self.ao * self.w[:, None])
        assert np.abs(overlap - self.S).max() < 1e-6
        s, U = np.linalg.eigh(self.S)
        self.X = U / np.sqrt(s)

    def coulomb(self, P):
        return (self.eri_matrix @ (P[0] + P[1]).ravel()).reshape(self.n,
                                                                 self.n)

    def lsda(self, P):
        """Total energy and the two spin Fock matrices for density P."""
        J, total = self.coulomb(P), P[0] + P[1]
        rho = np.array([((self.ao @ P[s]) * self.ao).sum(1) for s in (0, 1)])
        rho = np.maximum(rho, 0.0)
        exc, vxc = libxc.eval_xc(XC, (rho[0], rho[1]), spin=1, deriv=1)[:2]
        v = np.asarray(vxc[0])
        v = v if v.shape[0] == 2 else v.T
        energy = (np.sum(total * (self.h + 0.5 * J))
                  + np.sum(self.w * rho.sum(0) * exc))
        F = np.array([self.h + J + self.ao.T @ (self.ao
                      * (self.w * v[s])[:, None]) for s in (0, 1)])
        return energy, F

    def hartree_fock(self, P):
        """Same with exact exchange in place of the local functional."""
        J = self.coulomb(P)
        K = [np.einsum("prqs,rs->pq", self.eri, P[s]) for s in (0, 1)]
        energy = np.sum((P[0] + P[1]) * (self.h + 0.5 * J))
        energy -= 0.5 * sum(np.sum(P[s] * K[s]) for s in (0, 1))
        return energy, np.array([self.h + J - K[s] for s in (0, 1)])

    def orbitals(self, F):
        eps, C = {}, {}
        for s in (0, 1):
            for p, b in enumerate(self.blocks):
                e, c = eigh(F[s][np.ix_(b, b)], self.S[np.ix_(b, b)])
                for k in range(3):
                    eps[s, p, k] = e[k]
                    vector = np.zeros(self.n)
                    vector[b] = c[:, k]
                    C[s, p, k] = vector
        return eps, C

    def density(self, C, occupations):
        P = np.zeros((2, self.n, self.n))
        for key, number in occupations.items():
            P[key[0]] += number * np.outer(C[key], C[key])
        return P

    def scf(self, occupations, start_orbitals=None):
        """Stationary state with the given fixed occupations."""
        if start_orbitals is None:
            C = self.orbitals(np.array([self.h, self.h]))[1]
            P = self.density(C, occupations)
            for _ in range(8):
                C = self.orbitals(self.lsda(P)[1])[1]
                P = 0.5 * P + 0.5 * self.density(C, occupations)
        else:
            P = self.density(start_orbitals, occupations)
        focks, errors = [], []
        for _ in range(60):
            energy, F = self.lsda(P)
            error = np.array([self.X.T @ (F[s] @ P[s] @ self.S
                              - self.S @ P[s] @ F[s]) @ self.X
                              for s in (0, 1)])
            size = np.abs(error).max()
            if size < 2e-9:
                break
            focks, errors = (focks + [F])[-8:], (errors + [error])[-8:]
            m = len(focks)
            B = np.zeros((m + 1, m + 1))
            B[:m, :m] = [[np.sum(a * b) for b in errors] for a in errors]
            B[:m, :m] /= B[:m, :m].max()
            B[m, :m] = B[:m, m] = 1.0
            rhs = np.zeros(m + 1)
            rhs[m] = 1.0
            weights = np.linalg.lstsq(B, rhs, rcond=1e-14)[0][:m]
            mixed = sum(c * f for c, f in zip(weights, focks))
            P = self.density(self.orbitals(mixed)[1], occupations)
        assert size < 1e-7, "SCF not converged"
        eps, C = self.orbitals(F)
        # the converged density must carry the requested occupations
        for key, number in occupations.items():
            SC = self.S @ C[key]
            assert abs(SC @ P[key[0]] @ SC - number) < 1e-6
        return energy, eps, C


def study(name, symbol, spin, ground, i, a, integral_tolerance_ev):
    """Keys are (spin, parity, index): spin 0 = up, 1 = down."""
    atom = AxialAtom(symbol, spin)

    def occupations(x):
        occ = {key: 1.0 for key in ground}
        occ[i] -= x
        occ[a] = x
        return occ

    _, eps_half, C_half = atom.scf(occupations(0.5))
    P_half = atom.density(C_half, occupations(0.5))
    g_half = eps_half[a] - eps_half[i]

    def solve(x):
        energy, eps, _ = atom.scf(occupations(x), C_half)
        return energy, eps[a] - eps[i], eps

    E0, g0, eps0 = solve(0.0)
    E1, g1, _ = solve(1.0)
    delta = E1 - E0
    R = delta - g_half

    # eigenvalue gap integrated over the transfer, against total energies
    t, wt = np.polynomial.legendre.leggauss(N_NODES)
    nodes = 0.5 * (1 + t)
    gaps = np.array([solve(x)[1] for x in nodes])
    integral = 0.5 * np.sum(wt * gaps)
    assert abs(integral - delta) * EV < integral_tolerance_ev

    # kernel form of the remainder, from the curvature of the gap
    fit = np.polynomial.Legendre.fit(nodes, gaps, N_NODES - 1, domain=[0, 1])
    curvature = fit.deriv(2)
    left, right = 0.25 * (1 + t), 0.5 + 0.25 * (1 + t)
    R_kernel = 0.25 * np.sum(wt * (left**2 / 2 * curvature(left)
                             + (1 - right)**2 / 2 * curvature(right)))
    assert abs(R_kernel - R) * EV < integral_tolerance_ev

    # order of the error for small centred transfers
    centred, one_sided, edge_gaps = {}, {}, {}
    for q in (0.2, 0.1):
        low, high = solve(0.5 - q / 2), solve(0.5 + q / 2)
        change = high[0] - low[0]
        centred[q] = change - q * g_half
        one_sided[q] = change - q * low[1]
        edge_gaps[q] = (low[1], high[1])
    order = np.log2(abs(centred[0.2] / centred[0.1]))
    order_start = np.log2(abs(one_sided[0.2] / one_sided[0.1]))
    low, high = edge_gaps[0.1]
    slope = (high - low) / 0.1
    second = (high - 2 * g_half + low) / 0.05**2
    assert abs(order - 3) < 0.1
    assert abs(centred[0.1] / 0.1**3 / (second / 24) - 1) < 0.05

    # frozen orbitals of the half-transfer state
    P0 = atom.density(C_half, occupations(0.0))
    P1 = atom.density(C_half, occupations(1.0))
    frozen0, frozen1 = atom.lsda(P0)[0], atom.lsda(P1)[0]
    R_frozen = frozen1 - frozen0 - g_half
    relax0, relax1 = frozen0 - E0, frozen1 - E1
    F = atom.hartree_fock(P_half)[1]
    gap_hf = (C_half[a] @ F[a[0]] @ C_half[a]
              - C_half[i] @ F[i[0]] @ C_half[i])
    delta_hf = atom.hartree_fock(P1)[0] - atom.hartree_fock(P0)[0]
    assert abs(delta_hf - gap_hf) < 1e-8

    print("---", name)
    for label, value in (
            ("E(0), initial state", E0), ("E(1), final state", E1),
            ("E(1)-E(0), total energies", delta),
            ("eps_i at x=0", eps0[i]), ("eps_a at x=0", eps0[a]),
            ("eps_i at x=1/2", eps_half[i]),
            ("eps_a at x=1/2", eps_half[a]),
            ("gap g(0)", g0), ("gap g(1/2)", g_half), ("gap g(1)", g1),
            (f"integral of g, {N_NODES} points", integral),
            ("g(0) minus E(1)-E(0)", g0 - delta),
            ("R = E(1)-E(0)-g(1/2)", R),
            ("R from kernel integral", R_kernel),
            ("g'(1/2)", slope), ("g''(1/2)", second),
            ("leading term g''(1/2)/24", second / 24),
            ("R, frozen-orbital part", R_frozen),
            ("relaxation energy at x=0", relax0),
            ("relaxation energy at x=1", relax1)):
        print(f"{label:28s} {value * EV:12.4f} eV")
    print(f"centred error, q=0.2 {centred[0.2] * EV:.4e} eV")
    print(f"centred error, q=0.1 {centred[0.1] * EV:.4e} eV")
    print(f"order of centred error {order:.3f} (no unit)")
    print(f"order of starting-gap error {order_start:.3f} (no unit)")
    print(f"frozen exact-exchange error {(delta_hf - gap_hf) * EV:.1e} eV")
    return R, g0 - delta, order_start


print(f"basis: {N_S} s, {N_P} p, {N_D} d exponents; 1 hartree = {EV:.6f} eV")
study("Li 2s(up) -> 2p(up)", "Li", 1,
      [(0, 0, 0), (0, 0, 1), (1, 0, 0)], (0, 0, 1), (0, 1, 0), 5e-4)
R_core, start_error, start_order = study(
    "Be 1s(down) -> 2p(up)", "Be", 0,
    [(0, 0, 0), (0, 0, 1), (1, 0, 0), (1, 0, 1)],
    (1, 0, 0), (0, 1, 0), 2e-3)
# the starting-point gap has a quadratic error, clearly visible for a core hole
assert abs(start_order - 2) < 0.1
assert abs(R_core) < abs(start_error)
print("PASS")
```

Output:

```
basis: 16 s, 8 p, 4 d exponents; 1 hartree = 27.211386 eV
--- Li 2s(up) -> 2p(up)
E(0), initial state             -199.8378 eV
E(1), final state               -198.2328 eV
E(1)-E(0), total energies          1.6050 eV
eps_i at x=0                      -3.1647 eV
eps_a at x=0                      -1.3375 eV
eps_i at x=1/2                    -3.3050 eV
eps_a at x=1/2                    -1.6840 eV
gap g(0)                           1.8272 eV
gap g(1/2)                         1.6210 eV
gap g(1)                           1.2913 eV
integral of g, 16 points           1.6050 eV
g(0) minus E(1)-E(0)               0.2222 eV
R = E(1)-E(0)-g(1/2)              -0.0159 eV
R from kernel integral            -0.0160 eV
g'(1/2)                           -0.4094 eV
g''(1/2)                          -0.3197 eV
leading term g''(1/2)/24          -0.0133 eV
R, frozen-orbital part            -0.0225 eV
relaxation energy at x=0           0.0082 eV
relaxation energy at x=1           0.0016 eV
centred error, q=0.2 -1.0681e-04 eV
centred error, q=0.1 -1.3311e-05 eV
order of centred error 3.004 (no unit)
order of starting-gap error 1.989 (no unit)
frozen exact-exchange error -5.3e-15 eV
--- Be 1s(down) -> 2p(up)
E(0), initial state             -393.1221 eV
E(1), final state               -280.5714 eV
E(1)-E(0), total energies        112.5507 eV
eps_i at x=0                    -104.9362 eV
eps_a at x=0                      -2.0976 eV
eps_i at x=1/2                  -117.2115 eV
eps_a at x=1/2                    -3.5687 eV
gap g(0)                         102.8386 eV
gap g(1/2)                       113.6428 eV
gap g(1)                         116.0215 eV
integral of g, 16 points         112.5507 eV
g(0) minus E(1)-E(0)              -9.7120 eV
R = E(1)-E(0)-g(1/2)              -1.0921 eV
R from kernel integral            -1.0924 eV
g'(1/2)                           17.6110 eV
g''(1/2)                         -21.9061 eV
leading term g''(1/2)/24          -0.9128 eV
R, frozen-orbital part            -0.9177 eV
relaxation energy at x=0           0.9436 eV
relaxation energy at x=1           1.1180 eV
centred error, q=0.2 -7.3221e-03 eV
centred error, q=0.1 -9.1204e-04 eV
order of centred error 3.005 (no unit)
order of starting-gap error 2.024 (no unit)
frozen exact-exchange error -2.4e-14 eV
PASS
```
